# How far does a two-dimensional electron gas screen a point charge?: a numerical check

```python
"""Screening of a point charge lying in a two-dimensional electron gas.

Result under test (linear Thomas-Fermi response, dielectric on both sides):
  phi(r) = int_0^inf ds exp(-qs s) s/(r^2+s^2)^(3/2)  ->  1/(qs^2 r^3)
phi is in units of e^2/(4 pi eps0 eps), so it has the unit 1/nm.
qs = screening wave number = 2 pi coul dn/dmu, coul = e^2/(4 pi eps0 eps).
The tail exists because field lines run through the dielectric: gates that
intercept them on both sides must make the decay exponential.
Units inside the program: nm, meV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, ellipkm1, j0, k0


def gauss(a, b, n, panels=1):
    """Composite Gauss-Legendre nodes and weights on [a, b]."""
    x, w = np.polynomial.legendre.leggauss(n)
    edge = np.linspace(a, b, panels + 1)
    half = np.diff(edge)[:, None] / 2
    mid = (edge[1:] + edge[:-1])[:, None] / 2
    return (mid + half * x).ravel(), (half * w).ravel()


# ---------------- model parameters and derived scales ----------------
mass, eps, density_cm2, temp = 0.07, 13.0, 1.0e12, 77.0
n = density_cm2 * 1e-14                                   # 1/nm^2
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps) * 1e12     # meV nm
h2m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e21          # hbar^2/m, meV nm^2
kT = sc.k * temp / sc.e * 1e3
dos = 1 / (np.pi * h2m)                                   # both spins
EF = n / dos
kF = np.sqrt(2 * np.pi * n)
mu = kT * np.log(np.expm1(EF / kT))
f0 = expit(mu / kT)                                       # occupation at band edge
q0 = 2 * np.pi * coul * dos                               # T = 0 value
qs = q0 * (1 - np.exp(-EF / kT))
bohr = h2m / coul
rs = 1 / (np.sqrt(np.pi * n) * bohr)

# Screening wave number from the definition: numerical dn/dmu.
def number(m):
    return dos * quad(lambda E: expit((m - E) / kT), 0, mu + 60 * kT,
                      points=[mu], epsabs=1e-13, epsrel=1e-12)[0]

assert abs(number(mu) / n - 1) < 1e-8
slope_n = (number(mu + 0.05) - number(mu - 0.05)) / 0.1
assert abs(2 * np.pi * coul * slope_n / qs - 1) < 1e-5

# ---------------- image-dipole integral for the potential ----------------
log_s = np.arange(-32.0, 4.3, 0.08)
s_img = np.exp(log_s) / qs
w_img = 0.08 * s_img * np.exp(-qs * s_img)


def phi(r, z=0.0):
    r = np.asarray(r, float)[..., None]
    h = s_img + np.asarray(z, float)[..., None]
    return np.sum(w_img * h / (r**2 + h**2)**1.5, axis=-1)


def outside(r):
    """Fraction of the screening charge farther than r from the point charge."""
    return qs * np.sum(w_img * s_img / np.sqrt(r**2 + s_img**2))


# Self-consistency: bare charge + Coulomb potential of the induced rings = phi.
def ring_potential(r):
    def integrand(v):
        rp = r * np.exp(v)
        return rp**2 * float(phi(rp)) * ellipkm1(np.tanh(v / 2)**2) / (r + rp)
    total = sum(quad(integrand, a, b, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
                for a, b in ((-30, 0), (0, 30)))
    return -qs * 2 / np.pi * total

for r in (2.0, 10.0, 50.0):
    assert abs(1 / r + ring_potential(r) - phi(r)) < 1e-5 * phi(r)

# ---------------- Hankel transform with a flat, smooth cutoff ----------------
x_h, w_h = gauss(0, 640, 16, 400)
w_h = w_h * x_h * j0(x_h) * np.exp(-(x_h / 400)**8)


def hankel(g, r):
    return np.sum(w_h * g(x_h / r)) / r**2

for r in (5.0, 50.0, 200.0):
    assert abs(hankel(lambda q: 1 / (q + qs), r) / phi(r) - 1) < 1e-6

# Two-sided bound on the tail, and the local exponent.
def tail(r):
    return 1 / (qs**2 * r**3)

def exponent(r):
    return -np.log(phi(1.001 * r) / phi(r / 1.001)) / (2 * np.log(1.001))

for r in (20.0, 50.0, 100.0, 200.0, 1000.0):
    assert tail(r) * (1 - 9 / (qs * r)**2) <= phi(r) <= tail(r)
assert abs(exponent(1000.0) - 3) < 2e-3

# Gauss law: flux through the dielectric = charge lying outside the radius.
R = 50.0
c_ang, w_ang = gauss(0, 1, 60)
s_ang = np.sqrt(1 - c_ang**2)
dR = 0.01
E_rad = (phi((R - dR) * s_ang, (R - dR) * c_ang)
         - phi((R + dR) * s_ang, (R + dR) * c_ang)) / (2 * dR)
flux = R**2 * np.sum(w_ang * E_rad)
enclosed = quad(lambda r: qs * r * float(phi(r)), 0, R, epsabs=1e-11, limit=200)[0]
assert abs(flux / outside(R) - 1) < 1e-4
assert abs((1 - enclosed) / outside(R) - 1) < 1e-6
assert abs(outside(2000.0) * qs * 2000.0 - 1) < 1e-3

# ---------------- intercepting the field lines ----------------
d_gate, r_gate, r_far = 50.0, 200.0, 5000.0

def two_gates(q):
    return 1 / (q / np.tanh(q * d_gate) + qs)

def one_gate(q):
    return 1 / (q * (1 + 1 / np.tanh(q * d_gate)) / 2 + qs)

k1 = brentq(lambda k: k * np.cos(k * d_gate) + qs * np.sin(k * d_gate),
            np.pi / (2 * d_gate), np.pi / d_gate)
amp1 = np.sin(k1 * d_gate)**2 / (d_gate / 2 - np.sin(2 * k1 * d_gate) / (4 * k1))
phi_two = hankel(two_gates, r_gate)
phi_one = hankel(one_gate, r_gate)
assert abs(phi_two / (amp1 * k0(k1 * r_gate)) - 1) < 2e-3
coef_one = 0.5 / (qs + 1 / (2 * d_gate))**2
assert abs(hankel(one_gate, r_far) * r_far**3 / coef_one - 1) < 5e-3

# Vacuum beyond a surface at a given depth: fewer lines carried far away.
depth, beta = 100.0, (eps - 1) / (eps + 1)

def surface(q):
    return 1 / (q / (1 + beta * np.exp(-2 * q * depth)) + qs)

surf_near = hankel(surface, R) / phi(R)
surf_far = hankel(surface, r_far) / phi(r_far)
assert abs(surf_far / ((eps + 1) / (2 * eps)) - 1) < 1e-2

# ---------------- wave-number dependent response ----------------
th, w_th = gauss(0, np.pi / 2, 200)

def lindhard(q):
    """Static response divided by the density of states, at temperature T."""
    E = h2m / 2 * (np.asarray(q)[..., None] / 2 * np.sin(th))**2
    return np.sum(w_th * np.sin(th) * expit((mu - E) / kT), axis=-1)

step = 0.005
axis = (np.arange(-220, 220) + 0.5) * step
kx, ky = np.meshgrid(axis, axis)
for q in (0.3, 0.6):
    occ = [expit((mu - h2m / 2 * ((kx + sg * q / 2)**2 + ky**2)) / kT)
           for sg in (-1, 1)]
    brute = 2 * np.sum((occ[0] - occ[1]) / (h2m * kx * q)) * step**2 / (2*np.pi)**2
    assert abs(brute / dos / lindhard(q) - 1) < 1e-6

def lind_g(q):
    return 1 / (q + q0 * lindhard(q))

lind_50, lind_200 = [hankel(lind_g, r) / phi(r) for r in (50.0, 200.0)]
assert abs(lind_200 - 1) < 1e-2

# Zero-temperature Friedel term; relative corrections fall only as r^(-1/2),
# which sets the tolerance and is itself checked by the second radius.
friedel = q0 / (2 * kF + q0)**2                           # amplitude times r^2
t, w_t = gauss(0, np.sqrt(3.2 - 2 * kF), 16, 1500)
q_t = 2 * kF + t**2
resp0 = 1 - np.sqrt(1 - (2 * kF / q_t)**2)
diff = (1 / (q_t + q0 * resp0) - 1 / (q_t + q0)) * np.exp(-(q_t / 2)**8)
dev = []
for turns in (16, 65):
    r = (2 * np.pi * turns - np.pi / 2) / (2 * kF)        # here sin(2 kF r) = -1
    val = np.sum(w_t * 2 * t * q_t * j0(q_t * r) * diff)
    dev.append(abs(val * r**2 / friedel - 1))
assert dev[1] < 0.03 and dev[1] < 0.65 * dev[0]
r_cross = 1 / (q0**2 * friedel)

# ---------------- finite thickness: lowest state of a hard-wall well ----------
width = 10.0

def rho(z):
    return 2 / width * np.cos(np.pi * z / width)**2

u, w_u = gauss(0, width, 40)
pair = np.empty_like(u)
for i, ui in enumerate(u):
    z, w_z = gauss(-width / 2, width / 2 - ui, 40)
    pair[i] = 2 * np.sum(w_z * rho(z) * rho(z + ui))
zc, w_zc = gauss(0, width / 2, 40)
c_ee = np.sum(w_u * pair * u)
c_ei = np.sum(w_zc * 2 * rho(zc) * zc)

def thick(q):
    F_ee = np.exp(-np.outer(q, u)) @ (w_u * pair)
    F_ei = np.exp(-np.outer(q, zc)) @ (w_zc * 2 * rho(zc))
    return F_ei / (q + qs * F_ee)

thick_tail = 1 + qs * (c_ei - c_ee)
assert abs(hankel(thick, r_far) / phi(r_far) / thick_tail - 1) < 2e-3
subband_gap = 3 * np.pi**2 * h2m / (2 * width**2)

# ---------------- nonlinear response to an attractive unit charge ----------
lr = np.arange(np.log(1e-7), np.log(300.0), 0.02)
rr = np.exp(lr)
V = coul * phi(rr)
extra = dos * (kT * (np.logaddexp(0, (mu + V) / kT) - np.logaddexp(0, mu / kT))
               - f0 * V)
nonlinear = np.sum(2 * np.pi * rr**2 * extra) * 0.02      # upper bound, units of e

# ---------------- first-order exchange and the compressibility ----------
kk, w_k = gauss(0, np.sqrt(2 * (EF + 40 * kT) / h2m), 200)
rx, w_rx = gauss(0, 300, 400)
bessel = j0(np.outer(rx, kk))

def chem(dens):
    return kT * np.log(np.expm1(dens / (dos * kT)))

def exchange(dens):
    """Exchange free energy per area from the one-particle density matrix."""
    occ_k = expit((chem(dens) - h2m / 2 * kk**2) / kT)
    rho1 = bessel @ (w_k * kk * occ_k) / (2 * np.pi)
    return -2 * np.pi * coul * np.sum(w_rx * rho1**2)

y, w_y = gauss(0, 1, 200)
tt = 1 - y**2
inner = expit((mu - h2m / 2 * np.outer(kk, tt)**2) / kT) @ (
    w_y * 2 * y * tt * ellipkm1(1 - tt**2))
ex_momentum = -coul / np.pi**2 * 2 * np.sum(
    w_k * kk**2 * expit((mu - h2m / 2 * kk**2) / kT) * inner)
assert abs(ex_momentum / exchange(n) - 1) < 1e-4
dn = 0.02 * n
curv = (exchange(n + dn) - 2 * exchange(n) + exchange(n - dn)) / dn**2
stiff = 1 + dos * f0 * curv                               # (dmu/dn) / free value

# ---------------- printed results ----------------
print(f"effective mass {mass} m_e, permittivity {eps}, T = {temp} K")
print(f"density = {density_cm2:.2e} cm^-2")
print(f"Coulomb constant e^2/(4 pi eps0 eps) = {coul:.2f} meV nm")
print(f"effective Bohr radius = {bohr:.3f} nm, r_s = {rs:.3f}")
print(f"Fermi energy = {EF:.2f} meV, kT = {kT:.3f} meV, mu = {mu:.2f} meV")
print(f"Fermi wave number = {kF:.4f} 1/nm")
print(f"qs at T=0 = {q0:.4f} 1/nm, at {temp} K = {qs:.4f} 1/nm")
print(f"screening length 1/qs = {1/qs:.3f} nm = {1/qs*1e-9/sc.value('Bohr radius'):.1f} bohr")
print("r(nm): bare, screened, tail law, exp(-qs r)/r (all meV); exponent; outside")
for r in (10.0, 20.0, 50.0, 100.0, 200.0):
    print(f"{r:5.0f}: {coul/r:.4f}, {coul*phi(r):.4e}, {coul*tail(r):.4e}, "
          f"{coul*np.exp(-qs*r)/r:.3e}; {exponent(r):.3f}; {outside(r):.4f}")
print(f"flux fraction through sphere of {R:.0f} nm = {flux:.5f}")
print(f"charge fraction outside {R:.0f} nm = {outside(R):.5f}, 1/(qs R) = {1/(qs*R):.5f}")
print(f"gates at distance {d_gate:.0f} nm, potentials at r = {r_gate:.0f} nm:")
print(f"  no gate   {coul*phi(r_gate):.4e} meV")
print(f"  one gate  {coul*phi_one:.4e} meV")
print(f"  two gates {coul*phi_two:.4e} meV")
print(f"  two-gate decay length 1/k1 = {1/k1:.2f} nm")
print(f"  one-gate far tail / ungated tail = {coef_one*qs**2:.4f}")
print(f"surface at {depth:.0f} nm: potential ratio at {R:.0f} nm = {surf_near:.4f}")
print(f"  ratio at {r_far:.0f} nm = {surf_far:.4f}, (eps+1)/(2 eps) = {(eps+1)/(2*eps):.4f}")
print(f"Lindhard/Thomas-Fermi at {temp} K: 50 nm {lind_50:.4f}, 200 nm {lind_200:.5f}")
print(f"T=0 Friedel amplitude at 50 nm, large-r law = {coul*friedel/50**2:.4e} meV")
print(f"T=0 large-r laws: Friedel amplitude equals 1/r^3 tail at r = {r_cross:.1f} nm")
print(f"Friedel law deviation at the two test radii = {dev[0]:.4f}, {dev[1]:.4f}")
print(f"well width {width:.0f} nm: c = {c_ee:.3f} nm, c_i = {c_ei:.3f} nm")
print(f"  thickness factor on tail = {thick_tail:.4f}")
print(f"  second subband lies {subband_gap:.1f} meV higher")
print(f"attractive unit charge: nonlinear loss of effective charge, upper bound = {nonlinear:.5f} e")
print(f"exchange, sheet of zero thickness: (dmu/dn)/(free value) = {stiff:.4f}")
print(f"  qs with exchange = {qs/stiff:.4f} 1/nm, tail factor for the electrostatic potential = {stiff**2:.4f}")
print("done: every assertion held")
```

Printed output:

```
effective mass 0.07 m_e, permittivity 13.0, T = 77.0 K
density = 1.00e+12 cm^-2
Coulomb constant e^2/(4 pi eps0 eps) = 110.77 meV nm
effective Bohr radius = 9.828 nm, r_s = 0.574
Fermi energy = 34.20 meV, kT = 6.635 meV, mu = 34.16 meV
Fermi wave number = 0.2507 1/nm
qs at T=0 = 0.2035 1/nm, at 77.0 K = 0.2023 1/nm
screening length 1/qs = 4.942 nm = 93.4 bohr
r(nm): bare, screened, tail law, exp(-qs r)/r (all meV); exponent; outside
   10: 11.0767, 1.2978e+00, 2.7057e+00, 1.464e+00; 2.225; 0.3654
   20: 5.5383, 2.4604e-01, 3.3821e-01, 9.681e-02; 2.565; 0.2190
   50: 2.2153, 2.0073e-02, 2.1645e-02, 8.950e-05; 2.868; 0.0963
  100: 1.1077, 2.6494e-03, 2.7057e-03, 1.808e-09; 2.960; 0.0491
  200: 0.5538, 3.3638e-04, 3.3821e-04, 1.475e-18; 2.989; 0.0247
flux fraction through sphere of 50 nm = 0.09628
charge fraction outside 50 nm = 0.09628, 1/(qs R) = 0.09885
gates at distance 50 nm, potentials at r = 200 nm:
  no gate   3.3638e-04 meV
  one gate  1.5702e-04 meV
  two gates 1.1619e-06 meV
  two-gate decay length 1/k1 = 17.45 nm
  one-gate far tail / ungated tail = 0.4540
surface at 100 nm: potential ratio at 50 nm = 1.0191
  ratio at 5000 nm = 0.5387, (eps+1)/(2 eps) = 0.5385
Lindhard/Thomas-Fermi at 77.0 K: 50 nm 0.9945, 200 nm 0.99997
T=0 Friedel amplitude at 50 nm, large-r law = 1.8150e-02 meV
T=0 large-r laws: Friedel amplitude equals 1/r^3 tail at r = 58.9 nm
Friedel law deviation at the two test radii = 0.0341, 0.0163
well width 10 nm: c = 2.067 nm, c_i = 1.487 nm
  thickness factor on tail = 0.8826
  second subband lies 161.2 meV higher
attractive unit charge: nonlinear loss of effective charge, upper bound = 0.00223 e
exchange, sheet of zero thickness: (dmu/dn)/(free value) = 0.7365
  qs with exchange = 0.2747 1/nm, tail factor for the electrostatic potential = 0.5425
done: every assertion held
```
